\section*{Longitudinal-field repolarization of isotropic muonium, derived in two ways, part 1}

(Sections cited here and not found follow in the second part.)

\section{First derivation: following the muon spin in time}

\subsection{The decision that depends on the result}

Suppose that a calculation has supplied the hyperfine coupling of a muonium centre, and that the muon polarization in a longitudinal magnetic field is wanted next. One must decide whether the full spin density matrix has to be propagated in time at each field, or whether a closed curve with a single parameter is enough. One must also decide at which fields a comparison with a measured polarization tests the coupling well. For an isotropic coupling the curve is
\begin{equation}
\overline P(B)=\frac{1+2x^2}{2(1+x^2)},\qquad x=\frac{B}{B_0},
\label{eq:target}
\end{equation}
with $B_0=0.1585$ T in vacuum. The bar is essential: this is a time average. The polarization itself oscillates.

Muonium is a bound state of a positive muon and an electron. We take it to be formed promptly in its $1s$ state, with the muon spin fully polarized along the static field $\mathbf B=B\hat{\mathbf z}$, $B\ge0$, and the electron spin unpolarized. There is no relaxation, no chemical reaction, and no coupling to other spins. The muon polarization $P$ is the expectation value of the muon Pauli matrix $\sigma_z$, so $P=1$ initially.

\subsection{Why the coupling is isotropic, and how large it is}

The field scale $B_0$ measures the competition between the applied field and the magnetic interaction of the two particles. That interaction follows from the field which the electron produces at the muon. Place the muon at the origin, and let the electron have spatial density $n(r)$ and magnetic moment $m\hat{\mathbf z}$. Its magnetization is $\mathbf M=m\,n(r)\hat{\mathbf z}$, and the corresponding bound current is
\begin{equation}
\mathbf J=\nabla\times\mathbf M=m\,\nabla n\times\hat{\mathbf z}
=m\,n'(r)\,\hat{\mathbf r}\times\hat{\mathbf z}.
\end{equation}
The vector from a source point $\mathbf r$ to the muon is $-\mathbf r$. The Biot--Savart law therefore gives
\begin{equation}
\mathbf B_e(0)=\frac{\mu_0}{4\pi}\int
\frac{\mathbf J\times(-\mathbf r)}{r^3}\,d^3r
=-\frac{\mu_0m}{4\pi}\int\frac{n'(r)}{r^2}
(\hat{\mathbf r}\times\hat{\mathbf z})\times\hat{\mathbf r}\,d^3r .
\end{equation}
The identity $(\mathbf a\times\mathbf b)\times\mathbf c=\mathbf b(\mathbf a\cdot\mathbf c)-\mathbf a(\mathbf b\cdot\mathbf c)$ turns the double product into $\hat{\mathbf z}-\hat{\mathbf r}(\hat{\mathbf r}\cdot\hat{\mathbf z})$. On integration over angles the first term gives $4\pi\hat{\mathbf z}$ and the second gives $-(4\pi/3)\hat{\mathbf z}$. The factor $r^2$ in $d^3r$ cancels the denominator, so
\begin{equation}
\mathbf B_e(0)=-\frac{2\mu_0m}{3}\hat{\mathbf z}
\int_0^\infty n'(r)\,dr
=\frac{2\mu_0}{3}m\,n(0)\hat{\mathbf z},
\label{eq:contact}
\end{equation}
because $n(\infty)=0$. The spherical density has no preferred direction, and the field is parallel to the electron moment whatever the direction of that moment. This is the origin of the isotropy. The $1s$ state has no orbital angular momentum and adds no orbital field.

The density at the muon comes from the relative motion. In atomic units let $m_r$ be the reduced mass divided by the electron mass $m_e$. For the trial function $\psi=Ce^{-m_rr}$ we have $\psi'=-m_r\psi$ and $\psi''=m_r^2\psi$, hence
\begin{equation}
-\frac{1}{2m_r}\left(\psi''+\frac2r\psi'\right)-\frac1r\psi
=\left(-\frac{m_r}{2}+\frac1r-\frac1r\right)\psi
=-\frac{m_r}{2}\psi .
\end{equation}
This nodeless solution is the ground state. Its norm requires
\begin{equation}
1=4\pi C^2\int_0^\infty r^2e^{-2m_rr}dr
=4\pi C^2\frac{2}{(2m_r)^3}=\frac{\pi C^2}{m_r^3},
\end{equation}
so that $n(0)=C^2=m_r^3/\pi$ in units of $a_0^{-3}$, where $a_0$ is the Bohr radius.

Let $\mathbf S$ and $\mathbf I$ be the dimensionless electron and muon spins, and let $g_e$ and $g_\mu$ be positive. The charges have opposite signs, and so do the moments relative to the spins:
\begin{equation}
\boldsymbol\mu_e=-g_e\mu_B\mathbf S,\qquad
\boldsymbol\mu_\mu=+g_\mu\mu_B\frac{m_e}{m_\mu}\mathbf I .
\label{eq:moments}
\end{equation}
To first order in the magnetic interaction, the spatial state is the same for all spin states. The moment in Eq.~\eqref{eq:contact} can then be replaced by its spin operator, and the energy $-\boldsymbol\mu_\mu\cdot\mathbf B_e(0)$ becomes
\begin{equation}
H_{\rm hf}=hA\,\mathbf S\cdot\mathbf I,\qquad
hA=\frac{2\mu_0}{3}\,g_e\mu_B\,g_\mu\mu_B
\frac{m_e}{m_\mu}\,n(0),
\label{eq:A}
\end{equation}
where $n(0)$ is now in SI units. The minus sign of the interaction and the minus sign of the electron moment combine to give $A>0$.

\subsection{The spin Hamiltonian}

In the applied field each moment has energy $-\boldsymbol\mu\cdot\mathbf B$. Define the positive ratios
\begin{equation}
\gamma_e=\frac{g_e\mu_B}{h},\qquad
\gamma_\mu=\frac{g_\mu\mu_B}{h}\frac{m_e}{m_\mu},
\end{equation}
which are frequencies per unit field, with no factor $2\pi$. From Eq.~\eqref{eq:moments},
\begin{equation}
\frac Hh=A\,\mathbf S\cdot\mathbf I+\gamma_eBS_z-\gamma_\mu BI_z .
\label{eq:H}
\end{equation}
Written with raising and lowering operators, the coupling is
\begin{equation}
\mathbf S\cdot\mathbf I=S_zI_z+\tfrac12(S_+I_-+S_-I_+).
\end{equation}
The last two terms flip the spins in opposite senses. Thus $M=S_z+I_z$ is conserved. Label states by electron spin first and muon spin second. The states $|\uparrow\uparrow\rangle$ and $|\downarrow\downarrow\rangle$ have $M=1$ and $M=-1$; each is alone in its sector and is stationary. The other two,
\begin{equation}
|a\rangle=|\downarrow\uparrow\rangle,\qquad
|b\rangle=|\uparrow\downarrow\rangle,
\end{equation}
have $M=0$ and are mixed. For both, $S_zI_z=-1/4$. The flip terms give an off-diagonal element $A/2$. The field gives $-(\gamma_e+\gamma_\mu)B/2$ in $|a\rangle$ and the opposite value in $|b\rangle$.

The sum of the two ratios appears because antiparallel spins have parallel moments here: both moments point along the field in $|a\rangle$ and against it in $|b\rangle$. This fixes the natural field unit,
\begin{equation}
B_0=\frac{A}{\gamma_e+\gamma_\mu},\qquad
(\gamma_e+\gamma_\mu)B=Ax .
\label{eq:B0}
\end{equation}
In the order $(a,b)$ the Hamiltonian of the pair is
\begin{equation}
\frac{H_0}{h}=-\frac A4
+\frac A2\begin{pmatrix}-x&1\\1&x\end{pmatrix}
\equiv-\frac A4+\frac A2K .
\label{eq:pair}
\end{equation}
At $B=B_0$ the field difference between the diagonal elements is $A$, which is twice the off-diagonal element.

\subsection{Motion of the mixed pair}

Direct multiplication gives
\begin{equation}
K^2=\begin{pmatrix}-x&1\\1&x\end{pmatrix}^{2}
=\begin{pmatrix}x^2+1&-x+x\\-x+x&1+x^2\end{pmatrix}
=(1+x^2)\mathbf 1 .
\end{equation}
Set $R=\sqrt{1+x^2}$, so that $(K/R)^2=\mathbf 1$. In the power series of the evolution operator, the even powers of $K/R$ are then unity and the odd powers are $K/R$. With the frequency and phase
\begin{equation}
\nu=AR=A\sqrt{1+x^2},\qquad \varphi=\pi\nu t,
\end{equation}
the evolution operator is
\begin{equation}
e^{-iH_0t/\hbar}=e^{i\pi At/2}e^{-i\pi AtK}
=e^{i\pi At/2}\left(\cos\varphi-i\frac KR\sin\varphi\right).
\end{equation}
Here $H_0t/\hbar=2\pi t(H_0/h)$ was used. Since $K|a\rangle=-x|a\rangle+|b\rangle$, a system that starts in $|a\rangle$ has, up to the common phase, the amplitudes
\begin{equation}
c_a=\cos\varphi+\frac{ix}{R}\sin\varphi,\qquad
c_b=-\frac iR\sin\varphi .
\end{equation}
The muon points up in $|a\rangle$ and down in $|b\rangle$. Its polarization is therefore
\begin{align}
P_a(t)&=|c_a|^2-|c_b|^2=1-2|c_b|^2
=1-\frac{2\sin^2\varphi}{1+x^2}\nonumber\\
&=1-\frac{1-\cos2\varphi}{1+x^2}
=\frac{x^2+\cos(2\pi\nu t)}{1+x^2}.
\label{eq:Pa}
\end{align}

An unpolarized electron is an equal incoherent mixture of up and down. Half the ensemble thus starts in $|\uparrow\uparrow\rangle$ and keeps polarization 1; the other half starts in $|a\rangle$. The mean is
\begin{equation}
P(t)=\frac12\left[1+\frac{x^2+\cos(2\pi\nu t)}{1+x^2}\right]
=\frac{1+2x^2+\cos(2\pi\nu t)}{2(1+x^2)} .
\label{eq:Pt}
\end{equation}
At $t=0$ the numerator is $2+2x^2$ and $P=1$, as it must be. The lowest value occurs when the cosine is $-1$:
\begin{equation}
P_{\min}=\frac{x^2}{1+x^2}.
\label{eq:min}
\end{equation}
The field thus has two effects: it raises the frequency and reduces the depth of the oscillation.

\subsection{From the oscillation to its average}

Over an observation window $T$, the cosine contributes
\begin{equation}
\frac1T\int_0^T\cos(2\pi\nu t)\,dt
=\frac{\sin(2\pi\nu T)}{2\pi\nu T},
\end{equation}
whose magnitude is at most $1/(2\pi\nu T)$. It vanishes for a window much longer than the oscillation period, and Eq.~\eqref{eq:Pt} becomes Eq.~\eqref{eq:target}.

Muon decay supplies a different weighting, $e^{-t/\tau}/\tau$, where $\tau$ is the lifetime. With $\omega=2\pi\nu$,
\begin{equation}
\int_0^\infty\frac{e^{-t/\tau}}{\tau}\cos\omega t\,dt
=\operatorname{Re}\frac{1}{1-i\omega\tau}
=\frac{1}{1+\omega^2\tau^2}.
\label{eq:life}
\end{equation}
The lifetime-weighted polarization is consequently
\begin{equation}
\overline P_\tau=\frac{1}{2(1+x^2)}
\left[1+2x^2+\frac1{1+\omega^2\tau^2}\right].
\end{equation}
The average curve applies when $\omega\tau\gg1$. If the coupling were so weak that $\omega\tau$ was of order one or smaller, the last term would have to be kept.

\subsection{What an electron polarization would change}

The same motion shows where the unpolarized electron matters. Let the initial muon and electron polarizations along the field be $p_\mu$ and $p_e$, without correlation between the spins. The population difference of the two parallel states is
\begin{equation}
\frac{(1+p_\mu)(1+p_e)-(1-p_\mu)(1-p_e)}4
=\frac{p_\mu+p_e}{2},
\end{equation}
and that of $|a\rangle$ and $|b\rangle$ is
\begin{equation}
\frac{(1+p_\mu)(1-p_e)-(1-p_\mu)(1+p_e)}4
=\frac{p_\mu-p_e}{2}.
\end{equation}
The first difference is constant. A system that starts in $|b\rangle$ has the same transition probability as one that starts in $|a\rangle$, and so has polarization $-P_a(t)$. The second difference is therefore multiplied by $P_a(t)$, whose average is $x^2/(1+x^2)$:
\begin{equation}
\overline P=\frac{p_\mu+p_e}{2}
+\frac{p_\mu-p_e}{2}\frac{x^2}{1+x^2}.
\label{eq:pe}
\end{equation}
For $p_e=0$ this is $p_\mu$ times the standard curve. For $p_\mu=1$, $p_e=0.1$ and $B=B_0$, it gives $0.55+0.45\times0.5=0.775$, compared with 0.750 for an unpolarized electron.

\section{Second derivation: reading the average from the energy levels}

\subsection{Symbols and results carried over}

The spins of the electron and muon are $\mathbf S$ and $\mathbf I$, and $\sigma_z=2I_z$ is the muon polarization operator. The isotropic hyperfine frequency is $A>0$, and $\gamma_e$ and $\gamma_\mu$ are positive frequencies per unit field. The Hamiltonian is
\begin{equation}
\frac Hh=A\,\mathbf S\cdot\mathbf I+\gamma_eBS_z-\gamma_\mu BI_z,
\qquad x=\frac B{B_0},\quad B_0=\frac A{\gamma_e+\gamma_\mu}.
\label{eq:H2}
\end{equation}
It conserves $M=S_z+I_z$. The first derivation found the oscillation frequency $\nu=A\sqrt{1+x^2}$ and the average $\overline P=(1+2x^2)/[2(1+x^2)]$. The average will now be obtained without an evolution operator and without eigenvectors.

\subsection{The average as a sum over stationary states}

The initial density matrix is the product of a muon projector $(1+\sigma_z)/2$ and an unpolarized electron matrix $\mathbf 1/2$:
\begin{equation}
\rho_0=\frac14(\mathbf 1+\sigma_z).
\end{equation}
Let $|n\rangle$ be the eigenstates of $H$, with energies $h\varepsilon_n$. The density matrix element $\rho_{mn}$ acquires the phase $e^{-2\pi i(\varepsilon_m-\varepsilon_n)t}$. The unit matrix contributes nothing to the polarization because $\operatorname{Tr}\sigma_z=0$. What remains is
\begin{equation}
P(t)=\frac14\sum_{m,n}|\langle m|\sigma_z|n\rangle|^2
\cos[2\pi(\varepsilon_m-\varepsilon_n)t],
\label{eq:sum}
\end{equation}
where the terms $(m,n)$ and $(n,m)$ have been combined to give the cosine. Over a long time the terms with unequal energies average to zero, and those with equal energies remain.

For isotropic muonium the remaining terms are the diagonal ones. The operator $\sigma_z$ commutes with $M$, so it cannot connect different values of $M$. The sectors $M=\pm1$ hold one state each. The two states with $M=0$ will be found to have different energies at every field. Hence
\begin{equation}
\overline P=\frac14\sum_n m_n^2,\qquad
m_n=\langle n|\sigma_z|n\rangle .
\label{eq:squares}
\end{equation}
The triplet degeneracy at zero field, and any crossing between levels of different $M$, do no harm: the relevant matrix elements vanish.

The square has a direct meaning. The initial population of state $n$ is $\langle n|\rho_0|n\rangle=(1+m_n)/4$, and the state carries the static muon polarization $m_n$. The product, summed over states, gives $\frac14\sum_n(m_n+m_n^2)$, and $\sum_nm_n=\operatorname{Tr}\sigma_z=0$. The muon direction thus enters once when the state is populated and once when the polarization is observed.

The time-averaged polarization has now been reduced to a sum of squares of the static muon polarizations $m_n$ of the four stationary states. It remains to find these $m_n$ from the energy levels, and to show that the two $M=0$ levels differ in energy at every field.
